\section*{Huang figures of merit: one slab, one free area}

The Huang figures of merit rank semiconductors for a unipolar switch whose chip area $A$ is chosen for least loss:
\begin{equation}
\mathrm{HMFOM}=E_c\sqrt{\mu},\qquad
\mathrm{HCAFOM}=\varepsilon E_c^2\sqrt{\mu},\qquad
\mathrm{HTFOM}=\frac{\kappa}{\varepsilon E_c}.
\label{foms}
\end{equation}
Here $E_c$ is the critical field, $\mu$ the electron mobility, $\varepsilon=\varepsilon_r\varepsilon_0$ the static permittivity and $\kappa$ the thermal conductivity. In this order, a larger value means a lower minimum loss, a smaller optimal area and a lower temperature rise at that area. One uniformly doped slab with one variable, $A$, shows all three.

\subsection*{Premises}

\begin{itemize}
\item The $n$-type slab has uniform, fully ionised donor density $N$. It depletes from the face $x=0$. At the breakdown voltage $V_B$ the peak field is $E_c$ and the depletion edge reaches the back face $x=W$. The built-in potential is set to zero, and $E_c$ does not depend on $N$.
\item The slab supplies the whole on-resistance. Its depletion charge is the gate--drain charge.
\item The load current $I$ flows in the on-state for a fraction $D$ of each period $1/f$, so $I_{\mathrm{rms}}^2=DI^2$.
\item The drain voltage moves between $0$ and $V\le V_B$ at constant drain current $I$. A gate current of constant magnitude $i_g$ supplies or removes the gate--drain charge. The drain current itself is switched instantaneously.
\item All heat enters at the top face of a chip of thickness $d$, which contains the slab, and flows straight down to a face at fixed temperature. Material parameters do not vary with temperature.
\end{itemize}

\subsection*{Blocking fixes resistance and charge}

With elementary charge $q>0$, the magnitude of the field at breakdown is
\begin{equation}
E(x)=E_c-\frac{qN}{\varepsilon}x,\qquad 0\le x\le W.
\end{equation}
The condition $E(W)=0$ gives $W=\varepsilon E_c/(qN)$. The area under the triangle gives $V_B=E_cW/2$. Hence
\begin{equation}
W=\frac{2V_B}{E_c},\qquad N=\frac{\varepsilon E_c^2}{2qV_B},
\end{equation}
and the specific on-resistance (resistance times area) is
\begin{equation}
R_{\mathrm{sp}}=\frac{W}{q\mu N}=\frac{4V_B^2}{\varepsilon\mu E_c^3}.
\label{rsp}
\end{equation}
At a voltage $v\le V_B$ the depletion charge per area $Q$ obeys $v=Q^2/(2q\varepsilon N)$. Inserting $N$,
\begin{equation}
Q(v)=\varepsilon E_c\sqrt{\frac{v}{V_B}},\qquad Q_{\mathrm{gd,sp}}=Q(V).
\label{qgd}
\end{equation}
A larger area lowers the resistance $R_{\mathrm{sp}}/A$ and raises the charge $AQ_{\mathrm{gd,sp}}$.

\subsection*{Loss of one switching cycle}

A voltage transition lasts $t_s=AQ_{\mathrm{gd,sp}}/i_g$. At turn-off $Q$ grows linearly in time, so $v=V(t/t_s)^2$. Turn-on is the time reverse. The energy per cycle is
\begin{equation}
2\int_0^{t_s} I\,V\left(\frac{t}{t_s}\right)^2dt=\frac{2}{3}\,VI\,t_s .
\end{equation}

\subsection*{Optimal area}

The total loss is
\begin{equation}
P(A)=\frac{a}{A}+bA,\qquad a=I_{\mathrm{rms}}^2R_{\mathrm{sp}},\qquad
b=\frac{2}{3}\,\frac{fVI\,Q_{\mathrm{gd,sp}}}{i_g}.
\label{loss}
\end{equation}
Setting $P'(A)=-a/A^2+b$ to zero gives $A_{\mathrm{opt}}=\sqrt{a/b}$. Since $P''(A)=2a/A^3>0$, this is the minimum. Both terms then equal $\sqrt{ab}$, so $P_{\min}=2\sqrt{ab}$. With \eqref{rsp} and \eqref{qgd},
\begin{equation}
P_{\min}=\frac{2V_BI_{\mathrm{rms}}}{E_c\sqrt{\mu}}
\sqrt{\frac{8}{3}\sqrt{\frac{V}{V_B}}\,\frac{fVI}{i_g}},
\label{pmin}
\end{equation}
\begin{equation}
A_{\mathrm{opt}}=\frac{V_BI_{\mathrm{rms}}}{\varepsilon E_c^2\sqrt{\mu}}
\sqrt{\frac{6\,i_g}{fVI}\sqrt{\frac{V_B}{V}}}.
\label{aopt}
\end{equation}
The time-averaged temperature rise is $\Delta T=Pd/(\kappa A)$. At the optimum $P_{\min}/A_{\mathrm{opt}}=2b$, so
\begin{equation}
\Delta T_{\mathrm{opt}}=\frac{4}{3}\sqrt{\frac{V}{V_B}}\,\frac{fVI\,d}{i_g}\,\frac{\varepsilon E_c}{\kappa}.
\label{dt}
\end{equation}

\subsection*{Comparison with the general statement}

Let a family of devices obey
\begin{equation}
R_{\mathrm{sp}}=\frac{r\,V_B^2}{\varepsilon\mu E_c^3},\qquad
Q_{\mathrm{gd,sp}}=g\,\varepsilon E_c,\qquad
P_{\mathrm{sw}}=s\,\frac{fVI\,Q_{\mathrm{gd,sp}}A}{i_g},
\end{equation}
with pure numbers $r,g,s$ common to all materials. The same minimisation gives
\begin{equation}
P_{\min}=\frac{2V_BI_{\mathrm{rms}}}{\mathrm{HMFOM}}\sqrt{\frac{rgs\,fVI}{i_g}},\qquad
A_{\mathrm{opt}}=\frac{V_BI_{\mathrm{rms}}}{\mathrm{HCAFOM}}\sqrt{\frac{r\,i_g}{gs\,fVI}},
\end{equation}
\begin{equation}
\Delta T_{\mathrm{opt}}=\frac{2gs\,fVI\,d}{i_g\,\mathrm{HTFOM}}.
\end{equation}
The slab is the case $r=4$, $g=\sqrt{V/V_B}$, $s=2/3$. A voltage linear in time would give $s=1$. At equal $V_B,V,I,D,f,i_g,d$ these numbers cancel from the ratio of two materials, which leaves the ratio of the figures of merit. The three are linked by $\kappa\,\mathrm{HMFOM}=\mathrm{HCAFOM}\times\mathrm{HTFOM}$.

\subsection*{Numbers: an oxide model and a silicon model}

Operating point: $V_B=$ 1200 V, $V=$ 600 V, $I=$ 10 A, $D=$ 0.5, $f=$ 10000 Hz, $i_g=$ 1 A, $d=$ 0.1 mm.

The oxide model takes $\varepsilon_r=$ 10.2 from $\beta$-Ga$_2$O$_3$ along $a^*$ (compiled value, Gopalan 2020), with the slab normal along $a^*$. The silicon model takes $\varepsilon_r=$ 11.7 and $\kappa=$ 130 W/(m\,K) (compiled values, Ioffe Institute). The remaining parameters are assumed:
\begin{itemize}
\item oxide model: $E_c=$ 0.8 V/nm, $\mu=$ 200 cm$^2$/(V\,s), $\kappa=$ 20 W/(m\,K);
\item silicon model: $E_c=$ 0.03 V/nm, $\mu=$ 1400 cm$^2$/(V\,s).
\end{itemize}
The results therefore belong to the models. In the table, ``minimised'' is the ratio found by numerical minimisation of \eqref{loss}, and ``merit'' is the ratio from \eqref{foms}. Ratios are silicon to oxide for $P_{\min}$ and $A_{\mathrm{opt}}$, and oxide to silicon for $\Delta T_{\mathrm{opt}}$. The merit ratios are inverted accordingly.

\begin{center}
\begin{tabular}{lcccc}
\hline
 & oxide & silicon & minimised & merit\\
\hline
$P_{\min}$ (W) & 1.60 & 16.1 & 10.1 & 10.1\\
$A_{\mathrm{opt}}$ (mm$^2$) & 0.390 & 91.5 & 234 & 234\\
$\Delta T_{\mathrm{opt}}$ (K) & 20.4 & 0.135 & 151 & 151\\
\hline
\end{tabular}
\end{center}

The oxide model has the lower loss and the smaller chip, but the larger temperature rise. Its larger $\varepsilon E_c$ raises the loss per area, and its smaller $\kappa$ raises the temperature drop further.

\subsection*{Away from the optimum}

With $y=A/A_{\mathrm{opt}}$, equation \eqref{loss} becomes
\begin{equation}
\frac{P}{P_{\min}}=\frac{1}{2}\left(y+\frac{1}{y}\right).
\end{equation}
An oxide chip given the silicon model's optimal area has $y=$ 234 and loses 187 W, more than the silicon chip of that area. The ranking by HMFOM thus presupposes that each material has its own optimal area.

For the temperature,
\begin{equation}
\Delta T(A)=\frac{d}{\kappa}\left(\frac{a}{A^2}+b\right)>\frac{bd}{\kappa}=\frac{1}{2}\,\Delta T_{\mathrm{opt}} .
\end{equation}
Enlarging the chip beyond $A_{\mathrm{opt}}$ lowers the temperature rise towards half its optimal-area value, at the price of a higher total loss. For the oxide model this floor is 10.2 K. A lower floor at fixed $V$, $V_B$ and $I$ requires a smaller $fd/i_g$ or a larger HTFOM.